# When energy disorder slows diffusion: random traps and random barriers: test program

```python
"""Diffusion of a defect in a frozen random energy landscape.

Result under test: for hop rates w_ij = nu*exp(-(S_ij - E_i)/kT),
    D = a^2 * nu * G / <exp(-E/kT)>,
E_i : site energy, S_ij : saddle energy of a bond, a : lattice spacing,
nu : attempt frequency, G : effective conductivity of the lattice network
whose bonds have conductance exp(-S_ij/kT).
Random sites (traps) give the harmonic-mean rate in every dimension.
Random saddles (barriers) do so only in one dimension; in three dimensions
the current bypasses high barriers, and at low temperature percolation sets
the activation energy.
The lattices are the chain (1D), the square lattice (2D) and the simple cubic
lattice (3D); with random saddles, other 2D and 3D lattices, such as fcc and
bcc, give different numbers.
Reduced calculations use a = nu = kT = 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

rng = np.random.default_rng(20)


def lattice_bonds(size, dim):
    """Tail site, head site and axis of each bond of a periodic lattice."""
    sites = np.arange(size**dim).reshape((size,) * dim)
    tail = np.tile(sites.ravel(), dim)
    head = np.concatenate(
        [np.roll(sites, -1, axis=ax).ravel() for ax in range(dim)])
    return tail, head, np.repeat(np.arange(dim), size**dim)


def conductivity(g, size, dim):
    """Axis-averaged effective conductivity from minimum dissipation."""
    tail, head, axis = lattice_bonds(size, dim)
    n = size**dim
    diagonal = np.bincount(tail, g, n) + np.bincount(head, g, n)
    nodes = np.arange(n)
    laplacian = coo_matrix(
        (np.concatenate([diagonal, -g, -g]),
         (np.concatenate([nodes, tail, head]),
          np.concatenate([nodes, head, tail]))), shape=(n, n)).tocsc()
    factor = splu(laplacian[1:, 1:].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    total = 0.0
    for ax in range(dim):
        field = (axis == ax).astype(float)
        source = (np.bincount(tail, g * field, n)
                  - np.bincount(head, g * field, n))
        phi = np.concatenate([[0.0], factor.solve(source[1:])])
        total += np.sum(g * (field + phi[head] - phi[tail])**2) / n
    return total / dim


def master_equation_diffusion(site_e, saddle_e, size, dim, k=1e-3):
    """Axis-averaged D from the slowest decay rate D*k^2 of a density wave."""
    tail, head, axis = lattice_bonds(size, dim)
    n = size**dim
    forward = np.exp(site_e[tail] - saddle_e)
    backward = np.exp(site_e[head] - saddle_e)
    values = []
    for ax in range(dim):
        phase = np.exp(-1j * k * (axis == ax))
        generator = np.zeros((n, n), dtype=complex)
        np.add.at(generator, (head, tail), forward * phase)
        np.add.at(generator, (tail, head), backward * phase.conj())
        np.add.at(generator, (tail, tail), -forward)
        np.add.at(generator, (head, head), -backward)
        values.append(-np.max(np.linalg.eigvals(generator).real) / k**2)
    return np.mean(values)


def mean_log_conductivity(strength, size, dim, pairs):
    """Mean and standard error of ln G for Gaussian saddles of given width/kT.
    Each landscape is paired with its sign-reversed copy to reduce noise."""
    results = []
    for _ in range(pairs):
        s = rng.standard_normal(dim * size**dim)
        results.append(0.5 * sum(
            np.log(conductivity(np.exp(sign * strength * s), size, dim))
            for sign in (1, -1)))
    return np.mean(results), np.std(results, ddof=1) / np.sqrt(pairs)


def percolation_bottleneck(saddle_e, size):
    """Open 3D bonds from the lowest saddle upward until a path winds around
    the periodic cell; return the open fraction and the last saddle energy."""
    tail, head, axis = lattice_bonds(size, 3)
    order = np.argsort(saddle_e)
    tails, heads = tail[order].tolist(), head[order].tolist()
    # one integer encodes the three components of an unwrapped displacement
    steps = (10**(5 * axis[order])).tolist()
    n = size**3
    parent, offset, weight = list(range(n)), [0] * n, [1] * n

    def root_of(i):
        shift = 0
        while parent[i] != i:
            shift += offset[i]
            i = parent[i]
        return i, shift

    for count, (i, j, step) in enumerate(zip(tails, heads, steps), 1):
        (ri, si), (rj, sj) = root_of(i), root_of(j)
        gap = si + step - sj
        if ri == rj:
            if gap != 0:
                return count / len(order), saddle_e[order[count - 1]]
        elif weight[ri] >= weight[rj]:
            parent[rj], offset[rj] = ri, gap
            weight[ri] += weight[rj]
        else:
            parent[ri], offset[ri] = rj, -gap
            weight[rj] += weight[ri]
    raise RuntimeError("no winding path found")


# ---- master equation against the trap, barrier and general formulas ----
print("Master equation vs formula, D in units of a^2*nu:")
for dim, size in ((1, 30), (2, 9), (3, 5)):
    tail, head, _ = lattice_bonds(size, dim)
    E = 1.5 * rng.standard_normal(size**dim)
    flat = np.zeros(len(tail))
    numeric = master_equation_diffusion(E, flat, size, dim)
    harmonic = 1 / np.mean(1 / np.exp(E))
    assert abs(numeric / harmonic - 1) < 2e-3
    print(f"  traps {dim}D: {numeric:.5f} vs harmonic mean {harmonic:.5f}")
    S = 0.5 * (E[tail] + E[head]) + rng.standard_normal(len(tail))
    numeric = master_equation_diffusion(E, S, size, dim)
    formula = conductivity(np.exp(-S), size, dim) / np.mean(np.exp(-E))
    assert abs(numeric / formula - 1) < 2e-3
    print(f"  correlated sites+saddles {dim}D: {numeric:.5f} vs {formula:.5f}")
S = 1.5 * rng.standard_normal(30)
numeric = master_equation_diffusion(np.zeros(30), S, 30, 1)
harmonic = 1 / np.mean(np.exp(S))
assert abs(numeric / harmonic - 1) < 2e-3
print(f"  barriers 1D: {numeric:.5f} vs harmonic mean {harmonic:.5f}")

# ---- weak disorder: coefficient of (saddle width/kT)^2 in ln G ----
print("Weak barrier disorder, ln G/(width/kT)^2 at width/kT = 0.3:")
for dim, size in ((1, 2000), (2, 32), (3, 10)):
    value, error = mean_log_conductivity(0.3, size, dim, 12)
    coefficient, error = value / 0.09, error / 0.09
    predicted = 0.5 - 1 / dim
    assert abs(coefficient - predicted) < 0.025
    print(f"  {dim}D: {coefficient:.4f} +- {error:.4f}, "
          f"predicted {predicted:.4f}")
value, error = mean_log_conductivity(2.0, 32, 2, 12)
assert abs(value) < 0.1   # sampling noise of a finite set of landscapes
print(f"2D barriers, width/kT = 2: ln G = {value:.3f} +- {error:.3f}")

# ---- percolation threshold and low-temperature activation energy ----
fractions = [percolation_bottleneck(rng.standard_normal(3 * 20**3), 20)[0]
             for _ in range(60)]
threshold = np.mean(fractions)
threshold_error = np.std(fractions, ddof=1) / np.sqrt(len(fractions))
assert abs(threshold - 0.2488) < 0.01   # known simple-cubic bond threshold
print(f"3D open-bond fraction at percolation: {threshold:.4f} "
      f"+- {threshold_error:.4f}")
slopes, bottlenecks = [], []
for _ in range(6):
    s = rng.standard_normal(3 * 8**3)
    s_b = percolation_bottleneck(s, 8)[1]
    log_prefactor = []
    for strength in (40.0, 80.0):
        # conductances far from the bottleneck value are capped for stability
        g = np.exp(np.clip(-strength * (s - s_b), -14, 14))
        log_prefactor.append(np.log(conductivity(g, 8, 3)))
    assert max(np.abs(log_prefactor)) < 9   # the caps do not set the result
    slopes.append(s_b - (log_prefactor[1] - log_prefactor[0]) / 40.0)
    bottlenecks.append(s_b)
assert np.mean(np.abs(np.subtract(slopes, bottlenecks))) < 0.05
print("3D low-T activation energy minus mean saddle, in saddle widths:")
print(f"  from slope of ln G: {np.mean(slopes):.3f}; "
      f"from bottleneck search: {np.mean(bottlenecks):.3f} (6 cells)")

# ---- worked example ----
k_ev = constants.k / constants.e
spacing, attempt, barrier, width = 0.25e-9, 1e13, 0.80, 0.10
print(f"Inputs: a = {spacing*1e9:.2f} nm, nu = {attempt:.1e} 1/s, "
      f"mean barrier = {barrier:.2f} eV")
print(f"  Gaussian width of sites and/or saddles = {width:.2f} eV")
for temperature in (1200, 600, 400):
    kT = k_ev * temperature
    x = width / kT
    log_g, error = mean_log_conductivity(x, 10, 3, 8)
    assert 3 * error < log_g < x**2 / 2   # real gain, below arithmetic mean
    mean_weight = quad(lambda u: np.exp(-x * u - u * u / 2)
                       / np.sqrt(2 * np.pi), -12, 12)[0]
    trap = np.exp(-x**2 / 2)
    assert abs(trap * mean_weight - 1) < 1e-6
    both = np.exp(log_g) / mean_weight
    assert both < 1
    D0 = spacing**2 * attempt * np.exp(-barrier / kT)
    balance = kT * np.sqrt(2 * log_g)
    print(f"T = {temperature} K: kT = {kT:.5f} eV, width/kT = {x:.3f}, "
          f"D0 = {D0:.3e} m^2/s")
    print(f"  3D ln G = {log_g:.3f} +- {error:.3f}; "
          f"weak-disorder formula {x**2/6:.3f}")
    print(f"  D/D0: traps {trap:.4f}, 1D barriers {np.exp(-x**2/2):.4f}, "
          f"3D barriers {np.exp(log_g):.3f}, both in 3D {both:.4f}")
    print(f"  D: traps {D0*trap:.3e}, 3D barriers {D0*np.exp(log_g):.3e}, "
          f"both {D0*both:.3e} m^2/s")
    print(f"  both: c_v/c_v0 = {mean_weight:.3f}, "
          f"c_v*D_v ratio = {mean_weight*both:.3f}")
    print(f"  site width that cancels the 3D barrier gain: {balance:.4f} eV")
larger, larger_error = mean_log_conductivity(x, 14, 3, 3)
assert abs(larger - log_g) < 0.25   # sampling noise of few landscapes
print(f"Cell-size check at {temperature} K: ln G = {log_g:.3f} (10^3 sites), "
      f"{larger:.3f} +- {larger_error:.3f} (14^3 sites)")

# ---- is the bypass real? block the slowest bonds at 600 K ----
kT = k_ev * 600
kept = {0.5: [], 0.1: []}
for _ in range(4):
    s = rng.standard_normal(3000)
    g = np.exp(-width / kT * s)
    reference = conductivity(g, 10, 3)
    for share in kept:
        opened = np.where(s <= np.quantile(s, share), g, 1e-8)
        kept[share].append(conductivity(opened, 10, 3) / reference)
assert np.mean(kept[0.5]) > 0.3 and np.mean(kept[0.1]) < 1e-3
print("600 K, 3D barriers: share of D left when only the fastest bonds stay:")
print(f"  fastest 50 %: {np.mean(kept[0.5]):.3f}; "
      f"fastest 10 %: {np.mean(kept[0.1]):.1e}")

# ---- a few deep traps against a few high barriers ----
change, share = 0.50, 0.01
boltzmann = np.exp(change / kT)
E = np.zeros(125)
E[0] = -change / kT
numeric = master_equation_diffusion(E, np.zeros(375), 5, 3)
assert abs(numeric * (124 + boltzmann) / 125 - 1) < 5e-3
deep_traps = 1 / (1 - share + share * boltzmann)
g = np.ones(3000)
g[rng.choice(3000, int(share * 3000), replace=False)] = 1 / boltzmann
high_barriers = conductivity(g, 10, 3)
assert abs(high_barriers - (1 - 1.5 * share)) < 0.002
print(f"600 K, {100*share:.0f} % changed by {change:.2f} eV "
      f"(Boltzmann factor {boltzmann:.4g}):")
print(f"  deeper sites D/D0 = {deep_traps:.5f} (1/{1/deep_traps:.1f}); "
      f"higher 3D barriers D/D0 = {high_barriers:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Master equation vs formula, D in units of a^2*nu:
  traps 1D: 0.23309 vs harmonic mean 0.23309
  correlated sites+saddles 1D: 0.14224 vs 0.14224
  traps 2D: 0.20142 vs harmonic mean 0.20142
  correlated sites+saddles 2D: 0.30941 vs 0.30941
  traps 3D: 0.28215 vs harmonic mean 0.28215
  correlated sites+saddles 3D: 0.41280 vs 0.41280
  barriers 1D: 0.70163 vs harmonic mean 0.70164
Weak barrier disorder, ln G/(width/kT)^2 at width/kT = 0.3:
  1D: -0.5002 +- 0.0045, predicted -0.5000
  2D: 0.0006 +- 0.0028, predicted 0.0000
  3D: 0.1593 +- 0.0017, predicted 0.1667
2D barriers, width/kT = 2: ln G = 0.002 +- 0.005
3D open-bond fraction at percolation: 0.2488 +- 0.0010
3D low-T activation energy minus mean saddle, in saddle widths:
  from slope of ln G: -0.718; from bottleneck search: -0.720 (6 cells)
Inputs: a = 0.25 nm, nu = 1.0e+13 1/s, mean barrier = 0.80 eV
  Gaussian width of sites and/or saddles = 0.10 eV
T = 1200 K: kT = 0.10341 eV, width/kT = 0.967, D0 = 2.729e-10 m^2/s
  3D ln G = 0.136 +- 0.001; weak-disorder formula 0.156
  D/D0: traps 0.6265, 1D barriers 0.6265, 3D barriers 1.146, both in 3D 0.7177
  D: traps 1.710e-10, 3D barriers 3.126e-10, both 1.959e-10 m^2/s
  both: c_v/c_v0 = 1.596, c_v*D_v ratio = 1.146
  site width that cancels the 3D barrier gain: 0.0539 eV
T = 600 K: kT = 0.05170 eV, width/kT = 1.934, D0 = 1.192e-13 m^2/s
  3D ln G = 0.442 +- 0.007; weak-disorder formula 0.623
  D/D0: traps 0.1541, 1D barriers 0.1541, 3D barriers 1.557, both in 3D 0.2398
  D: traps 1.836e-14, 3D barriers 1.855e-13, both 2.858e-14 m^2/s
  both: c_v/c_v0 = 6.491, c_v*D_v ratio = 1.557
  site width that cancels the 3D barrier gain: 0.0486 eV
T = 400 K: kT = 0.03447 eV, width/kT = 2.901, D0 = 5.204e-17 m^2/s
  3D ln G = 0.847 +- 0.013; weak-disorder formula 1.403
  D/D0: traps 0.0149, 1D barriers 0.0149, 3D barriers 2.333, both in 3D 0.0347
  D: traps 7.739e-19, 3D barriers 1.214e-16, both 1.806e-18 m^2/s
  both: c_v/c_v0 = 67.241, c_v*D_v ratio = 2.333
  site width that cancels the 3D barrier gain: 0.0449 eV
Cell-size check at 400 K: ln G = 0.847 (10^3 sites), 0.852 +- 0.001 (14^3 sites)
600 K, 3D barriers: share of D left when only the fastest bonds stay:
  fastest 50 %: 0.638; fastest 10 %: 9.3e-09
600 K, 1 % changed by 0.50 eV (Boltzmann factor 1.584e+04):
  deeper sites D/D0 = 0.00627 (1/159.4); higher 3D barriers D/D0 = 0.9852
ALL CHECKS PASSED
```
